# Stacking classes, hexagonality and period of 15R silicon carbide: a numerical check

```python
"""
Result under test: the 3-2 stacking blocks of 15R-SiC give hexagonality 2/5
and a vertical period of 15 Si-C bilayers, about 3.8 nm.

Symbols
  a        lateral lattice constant (nm)
  d        mean height of one Si-C bilayer (nm)
  letters  lateral positions A, B, C of successive bilayers, coded 0, 1, 2
  runs     numbers of equal steps, alternately plus (A->B->C->A) and minus
  h, c     hexagonal bilayer (neighbours share a letter), cubic bilayer
"""
from fractions import Fraction
import numpy as np

a = 0.308                    # rough typical value, nm
d = 0.252                    # rough typical value, nm
height_difference = 0.003    # rough relative difference between h and c bilayers
expansion = 4.5e-6           # rough linear expansion coefficient, high for this range, 1/K
T_room, T_use = 300.0, 450.0

A1 = np.array([a, 0.0])
A2 = np.array([-a / 2, a * np.sqrt(3) / 2])
STEP = (A1 + 2 * A2) / 3


def stack(runs, repeats):
    """Letters met when the runs are followed the given number of times."""
    letters = [0]
    for _ in range(repeats):
        for index, length in enumerate(runs):
            sign = 1 if index % 2 == 0 else -1
            for _ in range(length):
                letters.append((letters[-1] + sign) % 3)
    return letters


def layer_class(letters, j):
    return "h" if letters[j - 1] == letters[j + 1] else "c"


def shortest_translation(letters, shifts):
    """Smallest number of bilayers, with lateral shift, that maps the stack."""
    for m in range(1, len(letters) // 2):
        for q in shifts:
            if all((letters[i] + q) % 3 == letters[i + m]
                   for i in range(len(letters) - m)):
                return m, q
    raise ValueError("no translation found")


def torsion(letters, j):
    """Torsion angle (degrees) about the axial Si-C bond of bilayer j."""
    silicon, carbon = [], []
    for k in (j - 1, j, j + 1):
        for n1 in range(-3, 4):
            for n2 in range(-3, 4):
                xy = letters[k] * STEP + n1 * A1 + n2 * A2
                silicon.append([*xy, k * d])
                carbon.append([*xy, (k + 0.75) * d])
    silicon, carbon = np.array(silicon), np.array(carbon)
    xy = letters[j] * STEP
    si_center = np.array([*xy, j * d])
    c_center = np.array([*xy, (j + 0.75) * d])
    angles = []
    for center, others in ((si_center, carbon), (c_center, silicon)):
        vectors = others - center
        bonded = vectors[np.linalg.norm(vectors, axis=1) < 1.1 * 0.75 * d]
        assert len(bonded) == 4
        slanted = bonded[np.hypot(bonded[:, 0], bonded[:, 1]) > 1e-6]
        assert len(slanted) == 3
        angles.append(np.degrees(np.arctan2(slanted[0, 1], slanted[0, 0])))
    difference = (angles[1] - angles[0]) % 120
    return min(difference, 120 - difference)


# Counting rules against direct search, for run lengths up to six.
for m in range(1, 7):
    for n in range(1, 7):
        block = m + n
        trial = stack((m, n), 9)
        found, _ = shortest_translation(trial, (0,))
        assert found == (block if (m - n) % 3 == 0 else 3 * block)
        count = sum(layer_class(trial, j) == "h"
                    for j in range(block, 4 * block))
        assert Fraction(count, 3 * block) == Fraction(2, block)

# The 3-2 stack: letters, classes and atomic geometry.
letters = stack((3, 2), 12)
period, _ = shortest_translation(letters, (0,))
primitive, lateral = shortest_translation(letters, (0, 1, 2))
assert period == 15 and (primitive, lateral) == (5, 1)
window = range(period, 2 * period)
classes = "".join(layer_class(letters, j) for j in window)
torsions = [torsion(letters, j) for j in window]
for label, angle in zip(classes, torsions):
    assert abs(angle - (0 if label == "h" else 60)) < 1e-6
eclipsed = sum(angle < 30 for angle in torsions)
hexagonality = Fraction(eclipsed, period)
assert hexagonality == Fraction(2, 5)
assert classes == "hcchc" * 3

# Diffraction amplitudes of the 10l row, summed over one vertical period.
amplitudes = [abs(sum(np.exp(2j * np.pi * (letters[j] / 3 + l * j / period))
                      for j in range(period))) for l in range(period)]
allowed = [l for l in range(period) if amplitudes[l] > 1e-8]
assert allowed == [l for l in range(period) if l % 3 == 2]

# Lengths; the oblique vector is also found as a distance between atoms.
c_period = period * d
primitive_length = np.sqrt(a**2 / 3 + (primitive * d)**2)
lower = np.array([*(letters[0] * STEP), 0.0])
distances = [np.linalg.norm(np.array([*(letters[5] * STEP + i * A1 + k * A2),
                                     5 * d]) - lower)
             for i in range(-2, 3) for k in range(-2, 3)]
assert abs(min(distances) - primitive_length) < 1e-12

# Ideal tetrahedra: equal axial and slanted bonds fix the height.
d_ideal = a * np.sqrt(2 / 3)
assert abs(0.75 * d_ideal - np.hypot(a / np.sqrt(3), d_ideal / 4)) < 1e-12
change_ideal = period * (d_ideal - d)
change_height = eclipsed * height_difference * d
change_thermal = c_period * expansion * (T_use - T_room)
total_change = abs(change_ideal) + change_height + change_thermal
assert 3.75 < c_period - total_change and c_period + total_change < 3.85

# A block with the same hexagonality but another period.
other = stack((4, 1), 12)
other_period, _ = shortest_translation(other, (0,))
other_h = sum(layer_class(other, j) == "h" for j in range(5, 10))
assert other_period == 5 and Fraction(other_h, 5) == hexagonality

# One 3-2 block replaced by 3-3, between perfect regions.
faulted = stack((3, 2) * 3 + (3, 2, 3, 2, 3, 3) + (3, 2) * 6, 1)
fault_layers = 3 + 2 + 3 + 2 + 3 + 3
fault_h = sum(layer_class(faulted, j) == "h"
              for j in range(15, 15 + fault_layers))
above = range(15 + fault_layers, 15 + fault_layers + 25)
for q in range(3):
    assert any(faulted[j] != (letters[j] + q) % 3 for j in above)
assert fault_h / fault_layers < float(hexagonality)

print(f"Lateral lattice constant a (rough input): {a:.3f} nm")
print(f"Mean bilayer height d (rough input): {d:.3f} nm")
print("Letters of one vertical period:",
      "".join("ABC"[letters[j]] for j in range(period)))
print("Classes of these bilayers:", classes)
print(f"Hexagonal bilayers per vertical period: {eclipsed}")
print(f"Cubic bilayers per vertical period: {period - eclipsed}")
print(f"Hexagonality: {hexagonality} = {float(hexagonality):.3f}")
print(f"Torsion angle, first h bilayer: {torsions[0]:.1f} degrees")
print(f"Torsion angle, first c bilayer: {torsions[1]:.1f} degrees")
print(f"Vertical period: {period} bilayers")
print(f"Conventional period c: {c_period:.3f} nm = {10 * c_period:.1f} angstrom")
print(f"Height of one 3-2 block: {primitive * d:.3f} nm")
print(f"Si-C pairs in the primitive cell: {primitive}")
print(f"Length of oblique primitive vector: {primitive_length:.3f} nm")
print("Allowed l in the 10l row, 0 to 14:", allowed)
print(f"4-1 block: hexagonality {other_h / 5:.3f}, period {other_period} bilayers")
print(f"4-1 block: period with the same d: {other_period * d:.3f} nm")
print(f"Bilayer height for ideal tetrahedra: {d_ideal:.4f} nm")
print(f"Change of c for ideal tetrahedra: {change_ideal:.4f} nm")
print(f"Assumed h-c height difference (rough): {100 * height_difference:.1f} %")
print(f"Change of c from h-c height difference: {change_height:.4f} nm")
print(f"Expansion coefficient (rough input, high for this range): {expansion:.1e} 1/K")
print(f"Temperatures compared: {T_room:.0f} K and {T_use:.0f} K")
print(f"Change of c from thermal expansion: {change_thermal:.4f} nm")
print(f"Sum of these three magnitudes: {total_change:.4f} nm")
print(f"Sum relative to c: {100 * total_change / c_period:.2f} %")
print(f"Faulted stretch (one 3-3 block): {fault_layers} bilayers")
print(f"Thickness of faulted stretch: {fault_layers * d:.3f} nm")
print(f"Thickness of faulted stretch minus c: {(fault_layers - period) * d:.3f} nm")
print(f"This difference relative to c: {100 * (fault_layers - period) / period:.1f} %")
print(f"Hexagonal bilayers in faulted stretch: {fault_h}")
print(f"Hexagonality of faulted stretch: {fault_h / fault_layers:.3f}")
print("PASS")
```

Running it gives:

```
Lateral lattice constant a (rough input): 0.308 nm
Mean bilayer height d (rough input): 0.252 nm
Letters of one vertical period: ABCACBCABACABCB
Classes of these bilayers: hcchchcchchcchc
Hexagonal bilayers per vertical period: 6
Cubic bilayers per vertical period: 9
Hexagonality: 2/5 = 0.400
Torsion angle, first h bilayer: 0.0 degrees
Torsion angle, first c bilayer: 60.0 degrees
Vertical period: 15 bilayers
Conventional period c: 3.780 nm = 37.8 angstrom
Height of one 3-2 block: 1.260 nm
Si-C pairs in the primitive cell: 5
Length of oblique primitive vector: 1.272 nm
Allowed l in the 10l row, 0 to 14: [2, 5, 8, 11, 14]
4-1 block: hexagonality 0.400, period 5 bilayers
4-1 block: period with the same d: 1.260 nm
Bilayer height for ideal tetrahedra: 0.2515 nm
Change of c for ideal tetrahedra: -0.0078 nm
Assumed h-c height difference (rough): 0.3 %
Change of c from h-c height difference: 0.0045 nm
Expansion coefficient (rough input, high for this range): 4.5e-06 1/K
Temperatures compared: 300 K and 450 K
Change of c from thermal expansion: 0.0026 nm
Sum of these three magnitudes: 0.0149 nm
Sum relative to c: 0.39 %
Faulted stretch (one 3-3 block): 16 bilayers
Thickness of faulted stretch: 4.032 nm
Thickness of faulted stretch minus c: 0.252 nm
This difference relative to c: 6.7 %
Hexagonal bilayers in faulted stretch: 6
Hexagonality of faulted stretch: 0.375
PASS
```
